Why the field-like torque in symmetric tunnel junctions is even in voltage

**Question.** Two identical ferromagnets face each other across a symmetric tunnel barrier. Reversing the voltage reverses the charge current. Why does the field-like torque keep its sign and size, and why does its first bias-induced change grow as V² under elastic coherent transport?

**The mechanism**

Let m_L and m_R be the directions of majority electron spin in the left and right magnets, with angle θ between them. The field-like torque on the right magnet is the component T_R,n along

n = m_L × m_R / |m_L × m_R|.

Two facts fix its parity.

First, suppose that the barrier conserves spin and that each magnet absorbs all the transverse spin entering it. What one magnet gains along n, the other then loses:

T_L,n(V) = −T_R,n(V).

Second, reflect the junction in its midplane and rotate all spins by π about the bisector of m_L and m_R. The magnets change places, the voltage changes sign, and n turns into −n. The right magnet at −V is thus the image of the left magnet at V:

T_R,n(−V) = −T_L,n(V).

Together these give

T_R,n(−V) = T_R,n(V).

Elasticity has not been used. It is needed for the second half of the question, because an even function may still begin with |V|. Excluding that requires smoothness at V = 0.

**Torque as a spin current**

Atomic units are used in the algebra, and V denotes the bias energy. The chemical potentials are μ ± V/2, with the upper sign on the left, and each lead's bands shift with its chemical potential. Positive V drives electrons to the right. The barrier potential falls linearly, and the parallel momentum k∥ is conserved.

In a magnet the exchange energy is −(Δ/2)σ·m and the mass is 1. A state ψ carries the spin current

q_i = ½ Im(ψ†σ_iψ′).

Differentiate it. The term ψ′†σ_iψ′ is real and drops out, leaving ½ Im(ψ†σ_iψ″). The wave equation gives

ψ″ = 2(W − E)ψ − Δ(σ·m)ψ,

where the real number W contains the scalar potential and the parallel kinetic energy. The first term again gives a real product. In the second, σ_iσ_j = δ_ij + iε_ijkσ_k, so

dq/dx = −(Δ/2) m × ⟨σ⟩.

Here ⟨σ⟩ = ψ†σψ. Integrating from the right interface to depth ℓ gives

q(0) − q(ℓ) = (Δ/2) ∫₀^ℓ m_R × ⟨σ⟩ dy.

The right-hand side is the torque on the magnetization, the reaction to the exchange torque on the electrons. In the barrier Δ = 0, so q, with ψ′ divided by the barrier mass, is constant.

Deep in the magnet, transverse spin comes from interference between majority and minority waves. Its phases, such as (k↑ − k↓)y, vary with energy, so the sum over states decays with depth. For a thick magnet T_R,n = Q_n, the total spin current component in the barrier. The left magnet loses the same amount.

**Parity, state by state**

Put the bisector along z, so that n = y and

m_L = (−sin(θ/2), 0, cos(θ/2)), m_R = (sin(θ/2), 0, cos(θ/2)).

Let ψ(x) be a state at bias V, incident from the left, with x measured from the midplane. Define

ψ̃(x) = σ_zψ(−x).

Since σ_zσ_xσ_z = −σ_x, the exchange term of the left magnet becomes that of the right. The reflected potential is the potential at −V. Hence ψ̃ is a state at −V with the same energy and k∥, incident from the right.

Its spin current acquires one minus sign from the derivative and, for the x and y components, another from σ_z. Let q_L and q_R be the sums over spin channels injected from the left and right, each channel carrying unit incident flux. Then

q_R(−V) = (q_L,x, q_L,y, −q_L,z)(V).

The occupations map in the same way, f_R(−V) = f_L(V). The total spin current is

Q = ∫ d²k∥/(2π)² ∫ dE/(2π) [f_L q_L + f_R q_R],

and therefore

Q(−V) = (Q_x, Q_y, −Q_z)(V).

The n component survives reversal because its flow and its spin both change sign.

**Why no linear term appears**

Define S = (q_L + q_R)_n and D = (q_L − q_R)_n. Then

f_L q_L,n + f_R q_R,n = ½(f_L + f_R)S + ½(f_L − f_R)D.

The first term is a sea contribution from all occupied energies. The second comes from the bias window. The state relation makes S even in V and D odd, so D = 0 at V = 0: both sides inject the same n component. With primes on f denoting energy derivatives,

f_L + f_R = 2f + (V²/4)f″ + …

f_L − f_R = −V f′ + …

S = S₀ + ½V² ∂²S/∂V² + …

D = V ∂D/∂V + …

The sea has no linear term. The window term is a product of two factors that each start linearly. Collecting second-order terms gives

Q_n(V) = Q_n(0) + C V² + o(V²),

C = ½ ∫ d²k∥/(2π)² ∫ dE/(2π) [f ∂²S/∂V² + ¼f″S₀ − f′ ∂D/∂V],

with the V derivatives taken at V = 0. No symmetry used here makes C vanish.

**Where elastic coherence enters**

The expansion needs care because S has square-root singularities at band edges, which move with V. Elastic coherent transport allows the sea integral to avoid them.

Let G = (E + i0 − H)⁻¹. If there are no bound states, the flux-normalized scattering states satisfy Σψψ† = i(G − G†). The Hamiltonian H contains σ_x and σ_z but not σ_y, so it is real, and this sum equals −2 Im G. Since σ_y is purely imaginary,

S = −Im Tr[(Im σ_y) ∂_xG(x,x′)]/m_b, with x′ → x in the barrier,

where m_b is the barrier mass. Thus S is the imaginary part of a function analytic in the upper half of the energy plane. At zero temperature, the path from below the bands to each chemical potential can be lifted over the band edges. On that path G varies smoothly with V. The term f ∂²S/∂V² in C is to be evaluated there, as the imaginary part of the integral of the analytic function's second V derivative; on the real axis that derivative is not integrable at a band edge.

One exception remains: values of k∥ for which a band edge lies at the Fermi energy. They occupy a ring whose width in parallel energy is of order |V|. Near a square-root edge D is of order |V|^(1/2), and the bias window has width |V|, so the ring contributes about |V|^(5/2). The sea endpoints scale in the same way. This estimate leaves the V² term leading, but it does not guarantee that the next term is V⁴.

Inelastic tunnelling has no such single-energy description. The parity argument can still hold if its spin balance and symmetry hold, but smoothness at V = 0 must then be shown separately.

**The in-plane torque as a contrast**

The same real Hamiltonian makes the x and z components of q_L + q_R vanish, because σ_x, σ_z and Im G are all real. In-plane torque therefore needs a bias window. Since Q_z is odd, it can start linearly; Q_x is even and starts quadratically.

The torque on the right magnet toward m_L is

T_∥ = −cos(θ/2)Q_x + sin(θ/2)Q_z.

It has no definite parity, although its leading term is generally linear. At θ = 0 or π all spins share one axis, and both transverse torques vanish.

**A worked junction**

Take free-electron magnets with band depths of 4.5 eV (majority) and 0.7 eV (minority) below the Fermi level. The barrier rises 1.2 eV above the Fermi level at zero bias and is 1 nm thick, with mass 0.4 electron masses, and θ = 90°. At zero temperature the field-like torque is

T_n(0) = 12.87 µeV/nm² = 2.06 µJ/m².

Its positive sign has a meaning. In equilibrium the torque along n is minus the derivative of the energy with respect to θ, so at this angle the coupling pushes the magnetizations toward antiparallel alignment.

At +0.3 V and at −0.3 V the torque is 13.90 µeV/nm². The change is 1.035 µeV/nm², or 8.0% of the equilibrium value. The low-bias coefficient, taken from the change at 0.02 V, is

C = 11.43 µeV/nm²/V² = 1.83 µJ/m²/V².

It predicts 11.43 × 0.3² = 1.029 µeV/nm², within 0.6% of the calculated change. Refining the barrier grid and letting V → 0 raises C by about 0.02 µeV/nm²/V². The sea supplies 0.124 and the window 0.911 µeV/nm². Most of the change here thus comes from the growing difference between left and right injection within the bias window.

The in-plane torque is 9.51 µeV/nm² at +0.3 V and −4.81 µeV/nm² at −0.3 V. Its odd part is (9.51 + 4.81)/2 = 7.16, and its even part is (9.51 − 4.81)/2 = 2.35 µeV/nm².

**Breaking the symmetry**

Now make the left side of the barrier 0.1 eV higher than the right at zero bias, with all else fixed. Left and right injection no longer match at V = 0. A linear term of 0.346 µeV/nm²/V appears, and it changes sign when the tilt is reversed. About 93% of it comes from this mismatch within the bias window, and the rest from the sea. It equals the symmetric junction's quadratic term at

V = 0.346/11.43 = 0.030 V.

Below about 30 mV even this modest tilt dominates the bias-induced change. Extended to 0.3 V, the linear term alone is about 0.10 µeV/nm², a tenth of the quadratic term.

**Comparison with real junctions**

The parameters are rough values for the CoFeB/MgO/CoFeB regime, where barriers near 1 nm and free layers of one to a few nanometres are used. The model omits the real band symmetries, disorder and magnon-assisted tunnelling, so its torque is not a prediction for a particular device. Heating the electrons to 300 K alters the change at 0.3 V by only 0.1%. Lowering the whole barrier by 0.33 eV, the image-force value at the midplane for relative permittivity 3 and the smallest anywhere in the barrier, raises that change to 2.49 µeV/nm². Parity survives this symmetric correction, but the change at 0.3 V more than doubles. The field at 0.3 V is 3 MV/cm, about 0.3 of a rough breakdown field of 10 MV/cm.

Of the assumptions varied here, full absorption matters most. At 0.3 V, 5.68 of the 13.90 µeV/nm² passes a depth of 2 nm, or 41%; at 20 nm the remainder is below 1%. The torque collected in the first 2 nm has an odd part of −4.23 µeV/nm² at 0.3 V, larger in magnitude than the entire even change in the thick magnet. Its own even change is −1.41 µeV/nm², opposite in sign to the thick-magnet result. Both figures oscillate with the chosen depth: for the first 1.5 nm they are +4.26 and +3.01 µeV/nm².

Symmetry permits such an odd part. It relates the spin leaving the right region at −V to that leaving the left region at V, and these two losses need not be equal. A real 2 nm layer also reflects electrons at its outer face and contains disorder, so these figures measure the weakness of the assumption, not the torque on such a layer. Structural symmetry therefore protects the even law when transverse spin is fully absorbed, a condition that a clean, thin free layer may fail to meet. The numerical output gives the remaining voltages and the convergence shift.

Computed values

```
majority, minority band depth: 4.50, 0.70 eV
barrier height, thickness: 1.20 eV, 1.00 nm
barrier mass / electron mass: 0.40
angle between magnetizations: 90 deg
sample state: ex -0.10 eV, epar 0.05 eV
sample n-current at 0 V, left/right injected: 1.16093e-04, 1.16093e-04
same with 0.1 eV tilt, left/right: 1.20426e-04, 1.11748e-04
slices vs wave equation, relative error: 1.5e-04
contour vs real axis, relative error: 1.6e-07
largest relative parity error: 2.5e-12
field-like torque at 0 V: 12.8697 ueV/nm^2
field-like torque at 0 V: 2.0620 uJ/m^2
field-like torque at +/-0.1 V: 12.9839, 12.9839 ueV/nm^2
  change/V^2: 11.4157 ueV/nm^2/V^2
field-like torque at +/-0.2 V: 13.3271, 13.3271 ueV/nm^2
  change/V^2: 11.4346 ueV/nm^2/V^2
field-like torque at +/-0.3 V: 13.9046, 13.9046 ueV/nm^2
  change/V^2: 11.4982 ueV/nm^2/V^2
field-like torque at +/-0.4 V: 14.7266, 14.7266 ueV/nm^2
  change/V^2: 11.6054 ueV/nm^2/V^2
low-bias quadratic coefficient: 11.4339 ueV/nm^2/V^2
low-bias quadratic coefficient: 1.8319 uJ/m^2/V^2
field-like change ratio, 0.02 V to 0.01 V: 3.9984
in-plane torque ratio, 0.02 V to 0.01 V: 2.0218
in-plane torque at +0.3 V: 9.5060 ueV/nm^2
in-plane torque at -0.3 V: -4.8096 ueV/nm^2
sea part of change at 0.3 V: 0.1243 ueV/nm^2
window part of change at 0.3 V: 0.9105 ueV/nm^2
total change at 0.3 V: 1.0348 ueV/nm^2
change shift on refinement: 3.69e-04 ueV/nm^2
300 K: torque at 0 V 12.8854 ueV/nm^2
300 K: change at 0.3 V 1.0359 ueV/nm^2
rough barrier permittivity: 3.0; image lowering 0.333 eV
lowered barrier: change at 0.3 V 2.4927 ueV/nm^2
0.1 eV tilt: linear coefficient 0.3460 ueV/nm^2/V
bias where linear equals quadratic: 0.0303 V
n-current passing 2 nm at 0.3 V: 5.6844 ueV/nm^2
n-current passing 20 nm at 0.3 V: -0.0537 ueV/nm^2
first 2 nm only, odd torque at 0.3 V: -4.2270 ueV/nm^2
first 2 nm only, even change at 0.3 V: -1.4051 ueV/nm^2
barrier field at 0.3 V: 3.00 MV/cm
rough breakdown field: 10 MV/cm; ratio 0.30
```
